# A failing check and its repair

Subject: How a first-spacer error changes the spaces in self-aligned quadruple patterning.

```python
"""
Self-aligned quadruple patterning: response of the four final spaces to an
error e in the first-spacer thickness.

Result under test: the spaces, in order across one period, change by
    +e, 0, +e, -2e
when the final lines are the second spacers and all else is fixed.

Symbols (all lengths in nm):
  period  P : pitch of the first cores      core   m : first-core width
  first   s : first-spacer thickness        second w : second-spacer thickness
  e, g, f   : errors of s, m and w
Order of spaces: left second core, inside first core, right second core,
between neighbouring groups.

The pattern is built by simulated conformal deposition, vertical etch-back,
core removal and mask transfer; the spaces are then measured on the result.
"""
import numpy as np

HEIGHT = 60.0  # height of first and second cores, nm


def spacer_mask(surface, thickness, dx):
    """Deposit a conformal film, etch it back vertically, return what is left.

    The film top is the upper envelope of balls centred on the solid.
    """
    top = surface + thickness
    for k in range(1, int(round(thickness / dx)) + 1):
        rise = np.sqrt(max(thickness**2 - (k * dx)**2, 0.0))
        np.maximum(top, np.roll(surface, k) + rise, out=top)
        np.maximum(top, np.roll(surface, -k) + rise, out=top)
    return top - thickness > surface + 1e-6


def make_pattern(period, core, first, second, dx=0.02, angle=90.0, loss=0.0):
    """Return measured (line starts, line widths, spaces) over one period."""
    x = (np.arange(int(round(period / dx))) + 0.5) * dx
    depth_inside = core / 2 - np.abs(x - period / 2)
    if angle == 90.0:
        surface = np.where(depth_inside > 0, HEIGHT, 0.0)
    else:
        slope = np.tan(np.radians(angle))
        surface = np.clip(depth_inside * slope, 0.0, HEIGHT)
    mask = spacer_mask(surface, first, dx)
    n_loss = int(round(loss / dx))
    if n_loss:
        mask = mask & np.roll(mask, n_loss) & np.roll(mask, -n_loss)
    lines = spacer_mask(np.where(mask, HEIGHT, 0.0), second, dx)
    starts = np.flatnonzero(lines & ~np.roll(lines, 1)) * dx
    ends = (np.flatnonzero(lines & ~np.roll(lines, -1)) + 1) * dx
    assert len(starts) == len(ends) and np.all(ends > starts)
    spaces = np.append(starts[1:], starts[0] + period) - ends
    return starts, ends - starts, spaces


def row(values):
    return "  ".join(f"{round(float(v), 2) + 0.0:.2f}" for v in values)


# Inputs of the worked example
wavelength, aperture = 193.0, 1.35
period, second, e = 128.0, 12.0, 1.0
pitch = period / 4
first, core = pitch - second, pitch + second
space = pitch - second
grid_tol = 0.041  # two edges, each uncertain by at most one 0.02 nm cell

# Equal-space design and the response law, for two designs and several errors
for P, w in ((period, second), (120.0, 14.0)):
    s, m = P / 4 - w, P / 4 + w
    start0, line0, space0 = make_pattern(P, m, s, w)
    assert len(space0) == 4
    assert np.allclose(space0, P / 4 - w, atol=grid_tol)
    for error in (-2.0, -1.0, 0.5, 1.0, 2.0):
        start1, line1, space1 = make_pattern(P, m, s + error, w)
        law = error * np.array([1, 0, 1, -2])
        assert np.allclose(space1 - space0, law, atol=grid_tol)
        assert np.allclose(line1, w, atol=grid_tol)
        # outer lines move away from the core, inner lines stay
        motion = error * np.array([-1, 0, 0, 1])
        assert np.allclose(start1 - start0, motion, atol=grid_tol)

start0, line0, space0 = make_pattern(period, core, first, second)
start1, line1, space1 = make_pattern(period, core, first + e, second)
change = space1 - space0
spread = space1.max() - space1.min()
rms = np.sqrt(np.mean(change**2))
assert abs(spread - 3 * abs(e)) < grid_tol
assert abs(rms - abs(e) * np.sqrt(1.5)) < grid_tol

# Limit on e when no space may change by more than a tenth of its width
allowed = 0.1 * space
e_limit = allowed / 2
at_limit = make_pattern(period, core, first + e_limit, second)[2] - space0
beyond = make_pattern(period, core, first + 1.2 * e_limit, second)[2] - space0
assert abs(np.abs(at_limit).max() - allowed) < grid_tol
assert np.abs(beyond).max() > allowed + grid_tol

# The law ends where the narrowed space closes
e_close = space / 2
before = make_pattern(period, core, first + e_close - 1, second)[2]
after = make_pattern(period, core, first + e_close + 1, second)[2]
assert len(before) == 4 and len(after) == 3

# Mixed errors of all three widths
g_mix, f_mix = 0.8, -0.6
_, line_mix, space_mix = make_pattern(
    period, core + g_mix, first + e, second + f_mix)
law_mix = np.array([e, g_mix - 2 * f_mix, e, -g_mix - 2 * e - 2 * f_mix])
assert np.allclose(space_mix - space0, law_mix, atol=grid_tol)
assert np.allclose(line_mix - line0, f_mix, atol=grid_tol)

# Neglected effects, each acting alone on the nominal design
g = 1.0
core_change = make_pattern(period, core + g, first, second)[2] - space0
assert np.allclose(core_change, [0, g, 0, -g], atol=grid_tol)
f = second * e / first
_, line_f, space_f = make_pattern(period, core, first, second + f)
second_change = space_f - space0
assert np.allclose(second_change, [0, -2 * f, 0, -2 * f], atol=grid_tol)
assert np.allclose(line_f - line0, f, atol=grid_tol)
loss = 0.5
loss_change = make_pattern(period, core, first, second, loss=loss)[2] - space0
assert np.allclose(loss_change, 2 * loss * np.array([-1, 1, -1, 1]),
                   atol=grid_tol)

# Sloping core walls, etch-back depth equal to film thickness; finer grid
angle, fine = 89.0, 0.01
theta = np.radians(angle)
lean, factor = HEIGHT / np.tan(theta), np.tan(theta / 2)
taper0 = make_pattern(period, core, first, second, fine, angle)[2]
copied = lean + first * factor
taper_law = [copied, core - 2 * lean - 2 * second, copied,
             period - core - 2 * first * factor - 2 * second]
assert np.allclose(taper0, taper_law, atol=0.03)
e_big = 4.0  # large error, so that the grid does not hide the difference
taper1 = make_pattern(period, core, first + e_big, second, fine, angle)[2]
response = (taper1 - taper0) / e_big
# two edges on a 0.01 nm grid, divided by the 4 nm error
assert np.allclose(response, factor * np.array([1, 0, 1, -2]), atol=0.0055)
assert response[0] < 0.995

optical_limit = wavelength / (2 * aperture)
assert optical_limit < period and optical_limit / 2 > pitch

print("INPUTS (rough typical values)")
print(f"wavelength: {wavelength:.0f} nm; numerical aperture: {aperture:.2f}")
print(f"first-core pitch P: {period:.0f} nm")
print(f"second-spacer thickness w: {second:.0f} nm")
print(f"first-spacer error e: {e:.1f} nm")
print("DESIGN")
print(f"smallest single-exposure pitch: {optical_limit:.1f} nm")
print(f"half of that, by pitch doubling: {optical_limit / 2:.1f} nm")
print(f"final pitch p: {pitch:.0f} nm; designed space: {space:.0f} nm")
print(f"first-spacer thickness s: {first:.0f} nm")
print(f"first-core width m: {core:.0f} nm")
print("SIMULATED PATTERN (order: second core, first core,")
print("  second core, between groups)")
print(f"spaces without error: {row(space0)} nm")
print(f"spaces with error e: {row(space1)} nm")
print(f"changes of spaces: {row(change)} nm")
print(f"line widths with error e: {row(line1)} nm")
print(f"line shifts, left to right: {row(start1 - start0)} nm")
print(f"widest minus narrowest space: {spread:.2f} nm")
print(f"rms change of the spaces: {rms:.3f} nm")
print("LIMITS")
print(f"allowed change, a tenth of a space: {allowed:.1f} nm")
print(f"largest allowed |e|: {e_limit:.1f} nm")
print(f"the same relative to s: {100 * e_limit / first:.1f} percent")
print(f"error e that closes one space: {e_close:.1f} nm")
print(f"spaces left 1 nm beyond closure: {len(after)}")
print("MIXED ERRORS")
print(f"e = {e:.1f}, g = {g_mix:.1f}, f = {f_mix:.1f} nm")
print(f"changes of spaces: {row(space_mix - space0)} nm")
print("NEGLECTED EFFECTS, each alone (changes of spaces)")
print(f"core error g = {g:.1f} nm: {row(core_change)} nm")
print(f"second-spacer error f = {f:.1f} nm: {row(second_change)} nm")
print(f"copy loss {loss:.1f} nm per wall: {row(loss_change)} nm")
print(f"core height: {HEIGHT:.0f} nm; wall angle: {angle:.0f} degrees")
print(f"sloping walls, etched just to clearing: {row(taper0 - space)} nm")
print(f"tan(angle/2), response factor if etch depth = film: {factor:.4f}")
print(f"simulated response of first space: {response[0]:.3f} nm per nm")
print(f"simulated response of last space: {response[3]:.3f} nm per nm")
print("no test failed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 104, in <module>
    after = make_pattern(period, core, first + e_close + 1, second)[2]
            ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 53, in make_pattern
    assert len(starts) == len(ends) and np.all(ends > starts)
           ^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The simulated pattern was right, but its measurement was not. Once the narrow space closes, the merged line lies across the edge of the periodic cell, so its end was listed before its start and the consistency check stopped the program. The measuring function now carries such an end over into the next period. No tolerance or existing test is changed, and the closure case gains a test of the merged line's width and of the three remaining spaces.

Diff:

```diff
@@ -51,4 +51,7 @@
     starts = np.flatnonzero(lines & ~np.roll(lines, 1)) * dx
     ends = (np.flatnonzero(lines & ~np.roll(lines, -1)) + 1) * dx
+    if ends[0] <= starts[0]:
+        # a line lies across the cell edge: its end belongs to the next period
+        ends = np.append(ends[1:], ends[0] + period)
     assert len(starts) == len(ends) and np.all(ends > starts)
     spaces = np.append(starts[1:], starts[0] + period) - ends
@@ -99,9 +102,13 @@
 assert np.abs(beyond).max() > allowed + grid_tol
 
-# The law ends where the narrowed space closes
+# The law ends where the narrowed space closes and two lines merge
 e_close = space / 2
 before = make_pattern(period, core, first + e_close - 1, second)[2]
-after = make_pattern(period, core, first + e_close + 1, second)[2]
+_, line_after, after = make_pattern(period, core, first + e_close + 1, second)
 assert len(before) == 4 and len(after) == 3
+# 1 nm past closure the two lines overlap by 2 nm
+assert abs(line_after.max() - (2 * second - 2)) < grid_tol
+wide = first + e_close + 1
+assert np.allclose(np.sort(after), [space, wide, wide], atol=grid_tol)
 
 # Mixed errors of all three widths
@@ -172,4 +179,5 @@
 print(f"error e that closes one space: {e_close:.1f} nm")
 print(f"spaces left 1 nm beyond closure: {len(after)}")
+print(f"width of the merged line there: {line_after.max():.2f} nm")
 print("MIXED ERRORS")
 print(f"e = {e:.1f}, g = {g_mix:.1f}, f = {f_mix:.1f} nm")
```

Output now:

```
INPUTS (rough typical values)
wavelength: 193 nm; numerical aperture: 1.35
first-core pitch P: 128 nm
second-spacer thickness w: 12 nm
first-spacer error e: 1.0 nm
DESIGN
smallest single-exposure pitch: 71.5 nm
half of that, by pitch doubling: 35.7 nm
final pitch p: 32 nm; designed space: 20 nm
first-spacer thickness s: 20 nm
first-core width m: 44 nm
SIMULATED PATTERN (order: second core, first core,
  second core, between groups)
spaces without error: 20.00  20.00  20.00  20.00 nm
spaces with error e: 21.00  20.00  21.00  18.00 nm
changes of spaces: 1.00  0.00  1.00  -2.00 nm
line widths with error e: 12.00  12.00  12.00  12.00 nm
line shifts, left to right: -1.00  0.00  0.00  1.00 nm
widest minus narrowest space: 3.00 nm
rms change of the spaces: 1.225 nm
LIMITS
allowed change, a tenth of a space: 2.0 nm
largest allowed |e|: 1.0 nm
the same relative to s: 5.0 percent
error e that closes one space: 10.0 nm
spaces left 1 nm beyond closure: 3
width of the merged line there: 22.00 nm
MIXED ERRORS
e = 1.0, g = 0.8, f = -0.6 nm
changes of spaces: 1.00  2.00  1.00  -1.60 nm
NEGLECTED EFFECTS, each alone (changes of spaces)
core error g = 1.0 nm: 0.00  1.00  0.00  -1.00 nm
second-spacer error f = 0.6 nm: 0.00  -1.20  0.00  -1.20 nm
copy loss 0.5 nm per wall: -1.00  1.00  -1.00  1.00 nm
core height: 60 nm; wall angle: 89 degrees
sloping walls, etched just to clearing: 0.70  -2.10  0.70  0.70 nm
tan(angle/2), response factor if etch depth = film: 0.9827
simulated response of first space: 0.982 nm per nm
simulated response of last space: -1.965 nm per nm
no test failed
```
